# Absolute core-excitation energies from pseudopotential cells with an isolated-atom correction: a program that tests the result

```python
"""
Result under test: an absolute core-excitation energy is
    E_exc = D_PP(cell) + C,   C = D_AE(atom) - D_PP(atom),
where D = E(core-excited) - E(ground), AE = all-electron, PP = pseudopotential.
With K(v) = E_AE(v) - E_PP(v) for valence occupations v = (n_2s, n_2p),
C = K_hole(v_hole) - K_full(v_full).  K is stationary at the configuration
where the PP was generated, so C depends on v only from second order on.
Example: C 1s -> 2pi* of CO, LDA, free molecule = limit of a large cell.
Internal units: hartree and bohr.  Printed units: eV and angstrom.
"""
import math
import numpy as np
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import roots_jacobi, eval_legendre, erfc
from pyscf import gto, dft, scf, lib

lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
XC = "lda,vwn"

# ---------- radial spectral grid (Legendre-Lobatto, mapped to 0..RMAX) ------
N, RMAX, SCALE = 120, 20.0, 1.5
x = np.concatenate(([-1.0], np.sort(roots_jacobi(N - 1, 1, 1)[0]), [1.0]))
pn = eval_legendre(N, x)
wx = 2.0 / (N * (N + 1) * pn**2)
D = pn[:, None] / pn[None, :] / (x[:, None] - x[None, :] + np.eye(N + 1))
np.fill_diagonal(D, 0.0)
D[0, 0], D[N, N] = -N * (N + 1) / 4, N * (N + 1) / 4
alpha = 2 * SCALE / RMAX
r_all = SCALE * (1 + x) / (1 - x + alpha)
jac = SCALE * (2 + alpha) / (1 - x + alpha)**2
stiff = D.T @ ((wx / jac)[:, None] * D)
r = r_all[1:-1]
mass = (wx * jac)[1:-1]
kinetic = 0.5 * stiff[1:-1, 1:-1] / np.sqrt(np.outer(mass, mass))
green = np.linalg.inv(stiff[1:-1, 1:-1])


def interpolate(f_all, radius):
    """Barycentric interpolation of a function given on all grid nodes."""
    radius = np.atleast_1d(radius)
    xq = (radius * (1 + alpha) - SCALE) / (SCALE + radius)
    c = 1.0 / pn[None, :] / (xq[:, None] - x[None, :])
    return (c @ f_all) / c.sum(axis=1)


def hartree(nr):
    """Potential of the radial density nr = 4 pi r^2 n."""
    charge = mass @ nr
    return green @ (mass * nr / r - stiff[1:-1, -1] * charge) / r


def exchange_correlation(nr):
    out = dft.libxc.eval_xc(XC, nr / (4 * np.pi * r**2), spin=0, deriv=1)
    return np.ravel(out[0]), np.ravel(out[1][0])


def solve_atom(v_ion, occ):
    """Self-consistent spherical atom; occ[l] = occupations from below."""
    charge = sum(sum(f) for f in occ.values())
    v = (charge - 1) * (1 - np.exp(-1.5 * r)) / r
    v_hist, res_hist = [], []
    for _ in range(200):
        nr, band, eps, orb = np.zeros_like(r), 0.0, {}, {}
        for l, f in occ.items():
            ham = kinetic + np.diag(v_ion[l] + v + l * (l + 1) / (2 * r**2))
            e, c = eigh(ham, subset_by_index=[0, len(f) - 1])
            eps[l], orb[l] = e, c / np.sqrt(mass)[:, None]
            nr = nr + orb[l]**2 @ np.array(f, float)
            band += e @ np.array(f, float)
        vh = hartree(nr)
        exc, vxc = exchange_correlation(nr)
        res = vh + vxc - v
        energy = band - mass @ (nr * v) + mass @ (nr * (0.5 * vh + exc))
        if mass @ (nr * abs(res)) < 2e-7:
            return dict(E=energy, eps=eps, orb=orb, v=v)
        v_hist, res_hist = (v_hist + [v])[-6:], (res_hist + [res])[-6:]
        new = v + 0.4 * res
        if len(v_hist) > 1:                       # Anderson mixing
            dv = np.diff(np.array(v_hist), axis=0).T
            dres = np.diff(np.array(res_hist), axis=0).T
            wt = np.sqrt(mass * nr)
            g = np.linalg.lstsq(dres * wt[:, None], res * wt, rcond=None)[0]
            new = new - (dv + 0.4 * dres) @ g
        v = new
    raise AssertionError("atomic self-consistency not reached")


# ---------- Troullier-Martins pseudopotentials -----------------------------
def pseudize(u, eps, v, l, rc):
    """Return screened pseudopotential and pseudo-orbital on the grid."""
    u_all = np.concatenate(([0.0], u, [0.0]))
    val = interpolate(u_all, rc)[0]
    if val < 0:
        u, u_all, val = -u, -u_all, -val
    slope = interpolate(D @ u_all / jac, rc)[0]
    near = np.argsort(abs(r - rc))[:9]
    g = np.polyfit(r[near] - rc, (r * v)[near], 8)
    v0 = g[-1] / rc
    v1 = (g[-2] - v0) / rc
    v2 = (2 * g[-3] - 2 * v1) / rc
    a = l + 1
    p0 = math.log(val / rc**a)
    p1 = slope / val - a / rc
    p2 = 2 * (v0 - eps) - 2 * a * p1 / rc - p1**2
    p3 = 2 * v1 + 2 * a * p1 / rc**2 - 2 * a * p2 / rc - 2 * p1 * p2
    p4 = (2 * v2 - 4 * a * p1 / rc**3 + 4 * a * p2 / rc**2
          - 2 * a * p3 / rc - 2 * p2**2 - 2 * p1 * p3)
    target = np.array([p0, p1, p2, p3, p4])

    def rows(powers):
        return np.array([[math.perm(m, k) * rc**(m - k) for m in powers]
                         for k in range(5)])
    inv_a, b = np.linalg.inv(rows((0, 6, 8, 10, 12))), rows((2, 4))
    t, wt = np.polynomial.legendre.leggauss(60)
    rq, wq = rc * (t + 1) / 2, wt * rc / 2
    norm = wq @ interpolate(u_all, rq)**2
    powers = np.array([0, 2, 4, 6, 8, 10, 12])
    table = rq[:, None]**powers

    def coefficients(c2):
        c4 = -c2**2 / (2 * l + 5)
        s = inv_a @ (target - b @ np.array([c2, c4]))
        return np.array([s[0], c2, c4, s[1], s[2], s[3], s[4]])

    def mismatch(c2):
        p = np.clip(2 * table @ coefficients(c2), -300, 300)
        return math.log(wq @ (rq**(2 * a) * np.exp(p)) / norm)
    scan = np.linspace(-40, 40, 801)
    f = np.array([mismatch(c) for c in scan])
    roots = [brentq(mismatch, scan[i], scan[i + 1], xtol=1e-13)
             for i in np.where(f[:-1] * f[1:] < 0)[0]]
    assert roots, "no norm-conserving solution"
    c = coefficients(min(roots, key=abs))
    inside = r < rc
    ri = r[inside]
    p = (ri[:, None]**powers) @ c
    dp = (ri[:, None]**(powers[1:] - 1)) @ (c[1:] * powers[1:])
    ddp = (ri[:, None]**(powers[1:] - 2)) @ (
        c[1:] * powers[1:] * (powers[1:] - 1))
    v_ps, u_ps = v.copy(), u.copy()
    v_ps[inside] = eps + a * dp / ri + 0.5 * (ddp + dp**2)
    u_ps[inside] = ri**a * np.exp(p)
    return v_ps, u_ps


def all_electron(z, core, n_s, n_p):
    return solve_atom([-z / r, -z / r], {0: [core, n_s], 1: [n_p]})


def make_pp(z, core, n_s, n_p, rc):
    ae = all_electron(z, core, n_s, n_p)
    v = -z / r + ae["v"]
    vs, us = pseudize(ae["orb"][0][:, 1], ae["eps"][0][1], v, 0, rc)
    vp, up = pseudize(ae["orb"][1][:, 0], ae["eps"][1][0], v, 1, rc)
    nr = n_s * us**2 + n_p * up**2
    screen = hartree(nr) + exchange_correlation(nr)[1]
    return dict(v=[vs - screen, vp - screen], z=z - core, rc=rc)


def pseudo_atom(pp, n_s, n_p):
    return solve_atom(pp["v"], {0: [n_s], 1: [n_p]})


RC_C, RC_O = 1.2, 1.05
RC_SMALL, RC_LARGE = 1.05, 1.4      # other radii for the core-hole PP
pp_full = make_pp(6, 2, 2, 2, RC_C)
pp_hole = make_pp(6, 1, 2, 3, RC_C)
pp_oxygen = make_pp(8, 2, 2, 4, RC_O)


def k_and_mismatch(pp, core, n_s, n_p):
    """K = E_AE - E_PP, 2p eigenvalue mismatch, and the two solutions."""
    ae, ps = all_electron(6, core, n_s, n_p), pseudo_atom(pp, n_s, n_p)
    return ae["E"] - ps["E"], ae["eps"][1][0] - ps["eps"][1][0], ae, ps


full_configs = [(2, 2), (1, 3), (2, 1), (1, 2)]
hole_configs = [(2, 3), (1, 4), (2, 2), (1, 3)]
full = [k_and_mismatch(pp_full, 2, *c) for c in full_configs]
hole = [k_and_mismatch(pp_hole, 1, *c) for c in hole_configs]
match_error = 0.0
for item in (full[0], hole[0]):
    ae, ps = item[2], item[3]
    match_error = max(match_error, abs(item[1]),
                      abs(ae["eps"][0][1] - ps["eps"][0][0]))
assert match_error < 2e-5
K_full = np.array([i[0] for i in full])
K_hole = np.array([i[0] for i in hole])
corrections = K_hole[None, :] - K_full[:, None]
C_ref = corrections[0, 0]
spread = np.ptp(corrections)
assert spread * EV < 0.3

# Stationarity and curvature of K at the reference, from separate energies
# and eigenvalues.
h = 0.1
up_ = k_and_mismatch(pp_full, 2, 2, 2 + h)
dn_ = k_and_mismatch(pp_full, 2, 2, 2 - h)
slope_K = (up_[0] - dn_[0]) / (2 * h)
curv_K = (up_[0] + dn_[0] - 2 * K_full[0]) / h**2
hardness_gap = (up_[1] - dn_[1]) / (2 * h)
assert abs(slope_K) < 2e-4
assert abs(curv_K - hardness_gap) < 0.1 * abs(hardness_gap) + 2e-5
# Finite change of K against the integral of the eigenvalue mismatch.
t, wt = np.polynomial.legendre.leggauss(3)
path = -sum(0.5 * w * k_and_mismatch(pp_hole, 1, 2, 2.5 + 0.5 * s)[1]
            for s, w in zip(t, wt))
change = K_hole[2] - K_hole[0]
assert abs(path - change) < 2e-5


# ---------- Gaussian-basis calculations ------------------------------------
def shells(l, exponents):
    return [[l, [float(e), 1.0]] for e in exponents]


def even_tempered(s0, p0, d0):
    return (shells(0, s0 * 2.4**np.arange(14))
            + shells(1, p0 * 2.6**np.arange(7)) + shells(2, [d0]))


# Carbon: close spacing in the valence range, wider spacing for the core.
s_valence = 0.09 * 1.9**np.arange(8)
s_core = s_valence[-1] * 2.5**np.arange(1, 8)
p_valence = 0.07 * 2.0**np.arange(8)
carbon = (shells(0, np.concatenate((s_valence, s_core)))
          + shells(1, np.append(p_valence, 2.5 * p_valence[-1]))
          + shells(2, [0.6]))
basis = {"C": carbon, "O": even_tempered(0.12, 0.08, 1.1)}
BOND = 1.13 / ANG
atom = gto.M(atom=[["C", (0, 0, 0)]], basis={"C": carbon}, unit="Bohr",
             verbose=0)
sparse = gto.M(atom=[["C", (0, 0, 0)]], unit="Bohr", verbose=0,
               basis={"C": even_tempered(0.09, 0.06, 0.6)})
co = gto.M(atom=[["C", (0, 0, 0)], ["O", (0, 0, BOND)]], basis=basis,
           unit="Bohr", verbose=0)
eri = {id(m): m.intor("int2e", aosym="s8") for m in (atom, sparse, co)}
grid_store = {}


def run_scf(mol, occ, hcore=None, dm0=None, xc=XC, relativistic=False):
    """Restricted Kohn-Sham with fixed occupations; electronic energy."""
    mf = dft.RKS(mol)
    if relativistic:
        mf = mf.sfx2c1e()
    mf.xc, mf.verbose, mf.conv_tol, mf.max_cycle = xc, 0, 1e-7, 80
    if id(mol) in grid_store:
        mf.grids = grid_store[id(mol)]
    else:
        mf.grids.level = 3
    mf.small_rho_cutoff = 0
    mf._eri = eri[id(mol)]

    def fixed_occ(mo_energy=None, mo_coeff=None):
        f = np.zeros(len(mo_energy))
        f[:len(occ)] = occ
        return f
    mf.get_occ = fixed_occ
    if hcore is not None:
        mf.get_hcore = lambda *args, **kwargs: hcore
    mf.kernel(dm0=dm0)
    assert mf.converged
    grid_store[id(mol)] = mf.grids
    return mf.e_tot - mol.energy_nuc(), mf


def density(mf, occ):
    c = mf.mo_coeff[:, :len(occ)]
    return (c * np.array(occ, float)) @ c.T


def pp_hcore(mol, pps):
    """Kinetic energy plus semilocal PPs (s channel; p potential for l>0)."""
    ham = mol.intor("int1e_kin")
    ct, wct = np.polynomial.legendre.leggauss(16)
    phi = 2 * np.pi * np.arange(32) / 32
    st = np.sqrt(1 - ct**2)
    unit = np.stack([np.outer(st, np.cos(phi)), np.outer(st, np.sin(phi)),
                     np.outer(ct, np.ones(32))], axis=-1).reshape(-1, 3)
    wang = np.repeat(wct, 32) * 2 * np.pi / 32
    t1, w1 = np.polynomial.legendre.leggauss(36)
    t1, w1 = (t1 + 1) / 2, w1 / 2
    t2, w2 = np.polynomial.legendre.leggauss(18)
    t2, w2 = (t2 + 1) / 2, w2 / 2
    for center, pp in zip(mol.atom_coords(), pps):
        with mol.with_rinv_origin(center):
            ham = ham - pp["z"] * mol.intor("int1e_rinv")
        near = r < 4
        knots = np.concatenate(([0.0], r[near]))
        short = [CubicSpline(knots, np.concatenate(
            ([pp["z"]], (r * v + pp["z"])[near]))) for v in pp["v"]]
        rc, rs = pp["rc"], 1.8
        rr = np.concatenate((rc * t1**2, rc + (rs - rc) * t2))
        wr = np.concatenate((2 * rc * t1 * w1, (rs - rc) * w2)) * rr**2
        vs, vp = short[0](rr) / rr, short[1](rr) / rr
        pts = (rr[:, None, None] * unit[None]).reshape(-1, 3) + center
        ao = mol.eval_gto("GTOval_sph", pts)
        weight = ((wr * vp)[:, None] * wang[None]).ravel()
        ham = ham + ao.T @ (ao * weight[:, None])
        shell = np.einsum("kam,a->km", ao.reshape(len(rr), len(wang), -1),
                          wang) / np.sqrt(4 * np.pi)
        ham = ham + shell.T @ (shell * (wr * (vs - vp))[:, None])
    return 0.5 * (ham + ham.T)


# Atom: radial solver against the Gaussian basis, AE and PP.
occ_a, occ_ax = [2, 2] + [2 / 3] * 3, [1, 2, 1, 1, 1]
ea, mfa = run_scf(atom, occ_a)
eax, mfax = run_scf(atom, occ_ax, dm0=density(mfa, occ_ax))
D_AE_atom = hole[0][2]["E"] - full[0][2]["E"]
D_PP_atom = hole[0][3]["E"] - full[0][3]["E"]
basis_error = (eax - ea) - D_AE_atom
assert abs(ea - full[0][2]["E"]) < 3e-3, ea - full[0][2]["E"]
assert abs(basis_error) * EV < 0.05, basis_error * EV
pocc_a, pocc_ax = [2] + [2 / 3] * 3, [2, 1, 1, 1]
epa, mfpa = run_scf(atom, pocc_a, pp_hcore(atom, [pp_full]),
                    density(mfa, [0] + pocc_a))
epax, mfpax = run_scf(atom, pocc_ax, pp_hcore(atom, [pp_hole]),
                      density(mfax, [0] + pocc_ax))
pp_basis_error = (epax - epa) - D_PP_atom
# The same two PP atoms with widely spaced valence exponents.
project = scf.addons.project_dm_nr2nr
esa, _ = run_scf(sparse, pocc_a, pp_hcore(sparse, [pp_full]),
                 project(atom, np.asarray(mfpa.make_rdm1()), sparse))
esax, _ = run_scf(sparse, pocc_ax, pp_hcore(sparse, [pp_hole]),
                  project(atom, np.asarray(mfpax.make_rdm1()), sparse))
sparse_error = (esax - esa) - D_PP_atom
report = (f"PP minus radial, eV: full {(epa-full[0][3]['E'])*EV:.4f}, "
          f"hole {(epax-hole[0][3]['E'])*EV:.4f}, "
          f"sparse full {(esa-full[0][3]['E'])*EV:.4f}, "
          f"sparse hole {(esax-hole[0][3]['E'])*EV:.4f}")
assert abs(epa - full[0][3]["E"]) < 1e-3, report
assert abs(pp_basis_error) * EV < 0.05, report
assert abs(pp_basis_error) < abs(sparse_error), report

# Molecule: AE reference and PP calculation.
occ_g, occ_x = [2] * 7, [2, 1] + [2] * 5 + [0.5, 0.5]
eg, mfg = run_scf(co, occ_g)
ex, mfx = run_scf(co, occ_x, dm0=density(mfg, occ_x))
D_AE_co = ex - eg
val_g, val_x = [2] * 5, [2] * 5 + [0.5, 0.5]
epg, _ = run_scf(co, val_g, pp_hcore(co, [pp_full, pp_oxygen]),
                 density(mfg, [0, 0] + val_g))
epx, mfpx = run_scf(co, val_x, pp_hcore(co, [pp_hole, pp_oxygen]),
                    density(mfx, [0, 0] + val_x))
ion_shift = (pp_hole["z"] - pp_full["z"]) * pp_oxygen["z"] / BOND
D_PP_co = epx - epg + ion_shift
edge = D_PP_co + C_ref
residual = edge - D_AE_co
assert abs(residual) * EV < 0.15, residual * EV


def change_radius(rc):
    """Shifts of D_PP(CO), of C, of their sum, and the atomic basis share."""
    pp = make_pp(6, 1, 2, 3, rc)
    radial = pseudo_atom(pp, 2, 3)["E"]
    e_co, _ = run_scf(co, val_x, pp_hcore(co, [pp, pp_oxygen]),
                      mfpx.make_rdm1())
    e_at, _ = run_scf(atom, pocc_ax, pp_hcore(atom, [pp]),
                      mfpax.make_rdm1())
    raw, corr = e_co - epx, hole[0][3]["E"] - radial
    share = (e_at - radial) - (epax - hole[0][3]["E"])
    return np.array([raw, corr, raw + corr, share])


# The sum must hold better for the small radius than for the large one.
# Only the large sphere overlaps oxygen's, but overlap is not the cause:
# with all-electron oxygen the sum shifts by nearly the same amounts.
assert RC_SMALL + RC_O < BOND < RC_LARGE + RC_O
small, large = change_radius(RC_SMALL), change_radius(RC_LARGE)
assert abs(small[2]) * EV < 0.1, (small * EV, large * EV, residual * EV)
assert abs(small[2]) < abs(large[2]), (small * EV, large * EV)

# ---------- sizes of some neglected effects --------------------------------
# The largest one is not computed here: spin polarization lowers the LDA
# excitation energy of CO by about 7.4 eV (triplet) or 5.9 eV (singlet
# estimate).  2K_x below estimates only the splitting of these two states.
er, mfr = run_scf(atom, occ_a, dm0=mfa.make_rdm1(), relativistic=True)
erx, _ = run_scf(atom, occ_ax, dm0=mfax.make_rdm1(), relativistic=True)
relativity = (erx - er) - (eax - ea)
eb, _ = run_scf(atom, occ_a, dm0=mfa.make_rdm1(), xc="pbe")
ebx, _ = run_scf(atom, occ_ax, dm0=mfax.make_rdm1(), xc="pbe")
functional = (ebx - eb) - (eax - ea)
core_orb, pi_orb = mfx.mo_coeff[:, 1], mfx.mo_coeff[:, 7]
vk = mfx.get_jk(co, np.outer(core_orb, core_orb))[1]
splitting = 2 * pi_orb @ vk @ pi_orb
z_matrix = co.intor("int1e_r", comp=3)[2]
dipole = [8 * BOND - np.sum(m.make_rdm1() * z_matrix) for m in (mfg, mfx)]
BOX = 10.0 / ANG


def image_energy(p, length):
    return -2 * np.pi * p**2 / (3 * length**3)


def ewald(pos, q, length):
    eta = 5 / length
    n = np.array(np.meshgrid(*[range(-2, 3)] * 3)).reshape(3, -1).T * length
    total = -eta / np.sqrt(np.pi) * np.sum(q**2)
    for i in range(len(q)):
        for j in range(len(q)):
            d = np.linalg.norm(pos[i] - pos[j] + n, axis=1)
            d = d[d > 1e-9]
            total += 0.5 * q[i] * q[j] * np.sum(erfc(eta * d) / d)
    m = np.array(np.meshgrid(*[range(-9, 10)] * 3)).reshape(3, -1).T
    k = 2 * np.pi / length * m[np.any(m != 0, axis=1)]
    k2 = np.sum(k**2, axis=1)
    s = np.exp(1j * k @ pos.T) @ q
    return total + 2 * np.pi / length**3 * np.sum(
        np.exp(-k2 / (4 * eta**2)) / k2 * abs(s)**2)


pair = np.array([[0, 0, -0.5], [0, 0, 0.5]])
lattice = ewald(pair, np.array([-1.0, 1.0]), BOX) + 1.0
assert abs(lattice / image_energy(1.0, BOX) - 1) < 0.02
image_shift = image_energy(dipole[1], BOX) - image_energy(dipole[0], BOX)

# ---------- output ---------------------------------------------------------
print(f"CO bond length: {BOND*ANG:.3f} angstrom")
print(f"C, O pseudization radii: {RC_C*ANG:.4f}, {RC_O*ANG:.4f} angstrom")
print(f"Gaussian functions in CO: {co.nao_nr()}")
print(f"largest reference eigenvalue mismatch: {match_error*EV:.2e} eV")
print(f"atom D_AE (reference): {D_AE_atom*EV:.3f} eV")
print(f"atom D_PP (reference): {D_PP_atom*EV:.3f} eV")
print(f"correction C (reference): {C_ref*EV:.3f} eV")
for name, configs, kk in (("full core", full_configs, K_full),
                          ("core hole", hole_configs, K_hole)):
    for c, value in zip(configs, kk):
        print(f"K-K_ref, {name}, 2s{c[0]} 2p{c[1]}: "
              f"{(value-kk[0])*EV*1000:.2f} meV")
print(f"smallest of 16 corrections: {corrections.min()*EV:.3f} eV")
print(f"largest of 16 corrections: {corrections.max()*EV:.3f} eV")
print(f"spread of corrections: {spread*EV*1000:.1f} meV")
print(f"slope of K in n_2p at reference: {slope_K*EV*1000:.3f} meV")
print(f"curvature of K from energies: {curv_K*EV*1000:.2f} meV")
print(f"hardness mismatch from eigenvalues: {hardness_gap*EV*1000:.2f} meV")
print(f"quadratic estimate, full core 2s2 2p1: "
      f"{0.5*hardness_gap*EV*1000:.2f} meV")
print(f"K change, core hole 2p3 to 2p2, energies: {change*EV*1000:.3f} meV")
print(f"same, integrated eigenvalue mismatch: {path*EV*1000:.3f} meV")
print(f"Gaussian minus radial atom D_AE: {basis_error*EV*1000:.2f} meV")
print(f"Gaussian minus radial atom D_PP: {pp_basis_error*EV*1000:.2f} meV")
print(f"same D_PP error, sparse valence basis: "
      f"{sparse_error*EV*1000:.2f} meV")
print(f"CO D_PP (raw): {D_PP_co*EV:.3f} eV")
print(f"CO corrected excitation energy: {edge*EV:.3f} eV")
print(f"CO all-electron excitation energy: {D_AE_co*EV:.3f} eV")
print(f"corrected minus all-electron: {residual*EV*1000:.1f} meV")
for rc, s in ((RC_SMALL, small), (RC_LARGE, large)):
    print(f"other core-hole C radius: {rc*ANG:.4f} angstrom")
    print(f"  change of CO D_PP: {s[0]*EV*1000:.1f} meV")
    print(f"  change of C: {s[1]*EV*1000:.1f} meV")
    print(f"  change of corrected energy: {s[2]*EV*1000:.1f} meV")
    print(f"  change of atomic basis error: {s[3]*EV*1000:.1f} meV")
    print(f"  corrected minus all-electron: "
          f"{(residual+s[2])*EV*1000:.1f} meV")
print(f"scalar relativity, atomic excitation: {relativity*EV:.3f} eV")
print(f"PBE minus LDA, atomic excitation: {functional*EV:.3f} eV")
print(f"singlet-triplet exchange estimate 2K_x: {splitting*EV:.3f} eV")
print(f"CO dipoles, ground and excited (C to O positive): "
      f"{dipole[0]*ANG:.4f}, {dipole[1]*ANG:.4f} e angstrom")
print(f"cubic cell edge for image estimate: {BOX*ANG:.1f} angstrom")
print(f"dipole image shift of excitation: {image_shift*EV*1000:.2f} meV")
print(f"Ewald / image formula, unit dipole: "
      f"{lattice/image_energy(1.0, BOX):.5f}")
print("finished without a failed check")
```

It prints:

```
CO bond length: 1.130 angstrom
C, O pseudization radii: 0.6350, 0.5556 angstrom
Gaussian functions in CO: 87
largest reference eigenvalue mismatch: 1.39e-04 eV
atom D_AE (reference): 287.031 eV
atom D_PP (reference): -108.262 eV
correction C (reference): 395.293 eV
K-K_ref, full core, 2s2 2p2: 0.00 meV
K-K_ref, full core, 2s1 2p3: 9.32 meV
K-K_ref, full core, 2s2 2p1: 8.97 meV
K-K_ref, full core, 2s1 2p2: 5.82 meV
K-K_ref, core hole, 2s2 2p3: 0.00 meV
K-K_ref, core hole, 2s1 2p4: 5.15 meV
K-K_ref, core hole, 2s2 2p2: 6.18 meV
K-K_ref, core hole, 2s1 2p3: -0.28 meV
smallest of 16 corrections: 395.283 eV
largest of 16 corrections: 395.299 eV
spread of corrections: 15.8 meV
slope of K in n_2p at reference: 0.017 meV
curvature of K from energies: 3.99 meV
hardness mismatch from eigenvalues: 4.03 meV
quadratic estimate, full core 2s2 2p1: 2.02 meV
K change, core hole 2p3 to 2p2, energies: 6.184 meV
same, integrated eigenvalue mismatch: 6.185 meV
Gaussian minus radial atom D_AE: 9.36 meV
Gaussian minus radial atom D_PP: 1.36 meV
same D_PP error, sparse valence basis: 54.84 meV
CO D_PP (raw): -105.626 eV
CO corrected excitation energy: 289.667 eV
CO all-electron excitation energy: 289.577 eV
corrected minus all-electron: 89.6 meV
other core-hole C radius: 0.5556 angstrom
  change of CO D_PP: -105.4 meV
  change of C: 62.2 meV
  change of corrected energy: -43.3 meV
  change of atomic basis error: 1.9 meV
  corrected minus all-electron: 46.3 meV
other core-hole C radius: 0.7408 angstrom
  change of CO D_PP: 258.1 meV
  change of C: -109.7 meV
  change of corrected energy: 148.3 meV
  change of atomic basis error: 15.0 meV
  corrected minus all-electron: 237.9 meV
scalar relativity, atomic excitation: 0.107 eV
PBE minus LDA, atomic excitation: 3.010 eV
singlet-triplet exchange estimate 2K_x: 1.379 eV
CO dipoles, ground and excited (C to O positive): 0.0470, 0.1369 e angstrom
cubic cell edge for image estimate: 10.0 angstrom
dipole image shift of excitation: -0.50 meV
Ewald / image formula, unit dipole: 1.00416
finished without a failed check
```
